# Vacancy-loss stress when two sinks compete

**Problem.** An electroplated Cu film loses a vacancy site fraction $c=$ 0.001. Each vacancy has an inward relaxation volume $v\Omega$, where $\Omega$ is the atomic volume. If every vacancy ends at a columnar boundary, the stress change is $Mc(1/2-v/3)$; if every vacancy ends at the top surface, it is $-Mcv/3$. Drop the assumption that one sink takes every vacancy. Find the first correction to the boundary result and evaluate it.

**Premises.** Tension is positive, and strains are kept to first order in $c$. The film is held flat on a rigid substrate and does not creep. Its model columns are square, with assumed width $d=$ 500 nm and assumed height $h=$ 1000 nm. The assumed relaxation fraction is $v=$ 0.25. Vacancies start uniformly distributed and diffuse with a constant, isotropic coefficient $D$. The column walls and the top surface are perfect sinks with zero excess vacancy fraction; the bottom interface passes no vacancies.

## 1. Where the assumption enters

Let $s$ be the share of vacancies that reaches the top surface. Three stress-free strain changes follow.

- Every lost vacancy releases its inward relaxation, wherever it ends. The lattice expands by $cv/3$ along each axis.
- Each vacancy absorbed at a wall removes a volume $\Omega$ along the wall normal. By the symmetry of the square, the two in-plane directions share this loss equally, so each shrinks by $c(1-s)/2$, averaged over the thickness.
- Each vacancy absorbed at the top removes $\Omega$ from the thickness and leaves the in-plane dimensions unchanged.

The mean in-plane stress-free strain is therefore

$$e=c\left(\frac v3-\frac{1-s}{2}\right).$$

The substrate fixes the total in-plane strain, so the elastic strain change is $-e$. Averaging the strain across the columns at each depth and applying the biaxial modulus $M$ gives the thickness-averaged stress

$$\sigma=Mc\left(\frac12-\frac v3\right)-\frac{Mcs}{2}.$$

The assumption enters as $s=0$. The correction is $\Delta\sigma=-Mcs/2$: a diverted vacancy still expands the lattice but no longer shrinks the film sideways.

## 2. The share lost to the top

Let $C$ be the excess vacancy fraction and $U=\int_0^\infty C\,dt$. Integrating the diffusion equation over time, with $C=c$ at the start and $C=0$ at the end, gives

$$D\nabla^2U=-c.$$

Here $U=0$ on the walls and at $z=h$, while $\partial U/\partial z=0$ at $z=0$. On the square cross-section,

$$1=\sum_{m,n\ \mathrm{odd}}\frac{16}{\pi^2mn}\sin\frac{m\pi x}{d}\sin\frac{n\pi y}{d}.$$

With $k=\pi\sqrt{m^2+n^2}/d$, the depth factor multiplying each term of this series in $U$ is

$$\frac{c}{Dk^2}\left(1-\frac{\cosh kz}{\cosh kh}\right).$$

Its outward flux at the top, $-D\,\partial/\partial z$, is $c\tanh(kh)/k$. The two sines integrate to $4d^2/(\pi^2mn)$. Dividing the total flux by the initial content $cd^2h$ gives

$$s=\frac{64}{\pi^4}\sum_{m,n\ \mathrm{odd}}\frac{\tanh kh}{m^2n^2\,kh}.$$

For columns with $h\gg d$, each hyperbolic tangent tends to one. The first correction is then linear in $d/h$:

$$s\simeq A\frac dh,\qquad A=\frac{64}{\pi^5}\sum_{m,n\ \mathrm{odd}}\frac{1}{m^2n^2\sqrt{m^2+n^2}}=\ 0.170,$$

$$\boxed{\Delta\sigma\simeq-\frac{A}{2}\,Mc\,\frac dh}$$

Since $kh\ge\sqrt2\,\pi h/d$, the relative error of this form is at most $1-\tanh(\sqrt2\,\pi h/d)$, which is 3.8 × 10⁻⁸ here.

## 3. Size in the copper film

Assume that the (111) planes lie parallel to the substrate. An equibiaxial stress $\sigma$ then has cubic-axis components $2\sigma/3$ on the diagonal and $-\sigma/3$ off it. The corresponding strains are $2\sigma/[3(C_{11}+2C_{12})]$ and $-\sigma/(6C_{44})$. For a direction in the plane, the strain is the diagonal value minus the off-diagonal value, so

$$\frac1M=\frac{2}{3(C_{11}+2C_{12})}+\frac{1}{6C_{44}}.$$

The compiled room-temperature constants (Blaschke) are $C_{11}=$ 168.3 GPa, $C_{12}=$ 121.2 GPa and $C_{44}=$ 75.7 GPa. They give $M=$ 261 GPa. The top share is $s=$ 0.085.

| Quantity for the model film | Stress change (MPa) |
|---|---:|
| All vacancies to the walls | 109 |
| Correction $\Delta\sigma$ | −11.1 |
| Both sinks active | 97.8 |
| All vacancies to the top | −21.8 |

The correction lowers the tensile stress by 10.2 percent. The sign would reverse for $s>1-2v/3=$ 0.833. The calculated share lies below this threshold, so **the stress change remains tensile**.